# Third-order self-energy of a binary alloy and its composition asymmetry: verification in Python

```python
"""Third-order self-energy of a site-diagonal binary alloy.

Result under test: with site levels A (probability 1-x) and B (probability x),
delta = level_B - level_A, energies measured from the mean level, and
F = site-diagonal Green function of the mean crystal,
    Sigma = k2*F + k3*F**2 + O(delta**4),
    k2 = x(1-x) delta**2,   k3 = x(1-x)(1-2x) delta**3.
The k3 term is odd under x -> 1-x and vanishes at x = 1/2.
Level width: Gamma = -2 Im Sigma = 2 pi k2 rho (1 + 2(1-2x) delta Re F).
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ive


def cumulants(x, delta):
    """Second, third and fourth cumulants by explicit averaging."""
    values = np.array([-x * delta, (1 - x) * delta])
    weights = np.array([1 - x, x])
    m2, m3, m4 = [np.sum(weights * values**n) for n in (2, 3, 4)]
    return m2, m3, m4 - 3 * m2**2


for x_test in (0.1, 0.37, 0.5, 0.8):
    c2, c3, c4 = cumulants(x_test, 1.3)
    p = x_test * (1 - x_test)
    assert abs(c2 - p * 1.3**2) < 1e-13
    assert abs(c3 - p * (1 - 2 * x_test) * 1.3**3) < 1e-13
    assert abs(c4 - p * (1 - 6 * p) * 1.3**4) < 1e-13

# ---------- exact configuration average on a ring (energies in hoppings) ----
SITES = 7
shift = np.roll(np.eye(SITES), 1, axis=0)
ring = -(shift + shift.T) - 0.3 * (shift @ shift + (shift @ shift).T)
identity = np.eye(SITES)
z_ring = 0.4 + 0.9j
occupations = np.array(list(itertools.product((0, 1), repeat=SITES)))


def exact_sigma(x, strength):
    """Self-energy matrix from all 2**SITES configurations."""
    count = occupations.sum(axis=1)
    weight = x**count * (1 - x)**(SITES - count)
    disorder = strength * (occupations - x)
    matrices = (z_ring * identity - ring)[None] - disorder[:, :, None] * identity
    mean_green = np.einsum("c,cij->ij", weight, np.linalg.inv(matrices))
    return z_ring * identity - ring - np.linalg.inv(mean_green)


def taylor_coefficients(x, radius=0.2, points=16):
    """Coefficients of strength**n, n = 0..5, from a circle in the complex plane."""
    circle = radius * np.exp(2j * np.pi * np.arange(points) / points)
    sigma = np.array([exact_sigma(x, s) for s in circle])
    return [np.mean(sigma * circle[:, None, None]**(-n), axis=0) for n in range(6)]


g_ring = np.linalg.inv(z_ring * identity - ring)
F_ring = g_ring[0, 0]
exact = {x: taylor_coefficients(x) for x in (0.2, 0.5, 0.8)}
for x, coefficient in exact.items():
    c2, c3, c4 = cumulants(x, 1.0)
    fourth = (c4 * F_ring**3 + c2**2 * F_ring * (g_ring @ g_ring)[0, 0]) * identity
    fourth = fourth + c2**2 * g_ring**3
    assert np.max(abs(coefficient[1])) < 1e-9
    assert np.max(abs(coefficient[2] - c2 * F_ring * identity)) < 1e-8
    assert np.max(abs(coefficient[3] - c3 * F_ring**2 * identity)) < 1e-8
    assert np.max(abs(coefficient[4] - fourth)) < 1e-7
for order in (3, 5):
    assert np.max(abs(exact[0.2][order] + exact[0.8][order])) < 1e-7
    assert np.max(abs(exact[0.5][order])) < 1e-7
    assert np.max(abs(exact[0.2][order])) > 1e-3
assert np.max(abs(exact[0.5][4])) > 1e-3
assert np.max(abs(exact_sigma(0.8, 0.9) - exact_sigma(0.2, -0.9))) < 1e-11


def ring_third_absolute(x):
    """Third-order term at fixed absolute energy, A level = 0, delta = 1."""
    local = np.linalg.inv((z_ring - x) * identity - ring)[0, 0]
    return cumulants(x, 1.0)[1] * local**2


absolute_residue = abs(ring_third_absolute(0.2) + ring_third_absolute(0.8))
absolute_residue /= abs(ring_third_absolute(0.2))
assert absolute_residue > 0.05

# single impurity: full multiple scattering against direct inversion
for strength in (0.7, -0.7):
    impurity = np.zeros((SITES, SITES))
    impurity[0, 0] = strength
    direct = np.linalg.inv(z_ring * identity - ring - impurity)
    t_matrix = strength / (1 - strength * F_ring)
    assert np.max(abs(direct - g_ring - t_matrix * np.outer(g_ring[:, 0], g_ring[0]))) < 1e-12

# ---------- example: rough values for a GaN-based channel with Al on Ga sites
delta = 1.5             # eV
mass = 0.25             # electron masses
volume = 0.022          # nm^3 per cation
temperature = 300.0     # K
kT = const.k * temperature / const.e
hbar_eVs = const.hbar / const.e
h2_2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2
spacing = volume**(1 / 3)
hop = h2_2m / spacing**2
nodes, node_weights = np.polynomial.legendre.leggauss(300)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def cubic_green(kinetic, eta=1e-10):
    """Site Green function (1/eV), simple cubic band; kinetic from band bottom."""
    z = -6 * hop + kinetic + 1j * eta
    inside = 0 < kinetic < 4 * hop
    split = math.acos(1 - kinetic / (2 * hop)) if inside else math.pi / 2
    total = 0
    for low, high in ((0, split), (split, math.pi)):
        phi = low + (high - low) * nodes**2 * (3 - 2 * nodes)
        jacobian = (high - low) * 6 * nodes * (1 - nodes)
        y = z + 2 * hop * np.cos(phi)
        a, b = np.ones_like(y), np.sqrt(1 - (4 * hop / y)**2)
        for _ in range(12):             # arithmetic-geometric mean
            a, b = (a + b) / 2, np.sqrt(a) * np.sqrt(b)
        total += np.sum(node_weights * jacobian / (y * a))
    return total / math.pi


angles = 2 * np.pi * np.arange(48) / 48
cosines = np.cos(angles)
band = -2 * hop * (cosines[:, None, None] + cosines[None, :, None] + cosines)
k_sum = np.mean(1 / (-6 * hop - 1 + 1j - band))
assert abs(cubic_green(-1.0, 1.0) - k_sum) < 1e-6
F_edge = cubic_green(0.0).real
bessel = quad(lambda s: ive(0, s)**3, 0, 100, limit=200)[0]
bessel += quad(lambda v: ive(0, 1 / v**2)**3 * 2 / v**3, 0, 0.1)[0]
assert abs(F_edge + bessel / (2 * hop)) < 1e-5

F_T = cubic_green(kT)
rho_lattice = -F_T.imag / math.pi
rho = volume / (4 * math.pi**2) * h2_2m**-1.5 * math.sqrt(kT)
assert abs(rho_lattice / rho - 1) < 0.01


def skew(x, strength=delta):
    return 2 * (1 - 2 * x) * strength * F_T.real


def cpa_width(x, strength):
    """CPA level width (eV) at kinetic energy kT above the alloy's own edge."""
    second = x * (1 - x) * strength**2
    s = (1 - 2 * x) * strength
    half_width = math.pi * second * rho
    for _ in range(40):
        G = cubic_green(kT, half_width)
        b = 1 - G * s
        sigma = 2 * second * G / (b + np.sqrt(b**2 + 4 * second * G**2))
        previous, half_width = half_width, -sigma.imag
    assert abs(half_width - previous) < 1e-9
    ua, ub = -x * strength - sigma, (1 - x) * strength - sigma
    assert abs((1 - x) * ua / (1 - ua * G) + x * ub / (1 - ub * G)) < 1e-9
    return 2 * half_width


weak = 0.15
low_x, high_x = cpa_width(0.2, weak), cpa_width(0.8, weak)
weak_asymmetry = (low_x - high_x) / (low_x + high_x)
assert abs(weak_asymmetry / skew(0.2, weak) - 1) < 0.01
assert abs((low_x + high_x) / (4 * math.pi * 0.16 * weak**2 * rho) - 1) < 0.015


def occupancy_integrals(reduced_fermi):
    """Mean relaxation time / its value at kT, and density / Nc."""
    f = lambda e: expit(reduced_fermi - e)
    current = quad(lambda e: e * f(e) * (1 - f(e)), 0, 60, limit=200)[0]
    density = quad(lambda e: math.sqrt(e) * f(e), 0, 60, limit=200)[0]
    return current / (1.5 * density), 2 / math.sqrt(math.pi) * density


time_factor = 1 / math.gamma(2.5)
assert abs(occupancy_integrals(-15.0)[0] / time_factor - 1) < 1e-4


def mobility(width):
    """cm^2/Vs from the width (eV) at kinetic energy kT, width ~ sqrt(energy)."""
    return 1e4 * const.e * time_factor * hbar_eVs / width / (mass * const.m_e)


print("RING, exact average (energies in hoppings)")
print(f"energy z = {z_ring:.1f}, F = {F_ring:.5f}")
for x in (0.2, 0.5, 0.8):
    c = exact[x][3][0, 0]
    print(f"x={x}: 3rd-order coefficient {c.real + 0.0:+.6f} {c.imag + 0.0:+.6f}i")
print(f"x=0.5: |4th-order| same site {abs(exact[0.5][4][0, 0]):.5f}, "
      f"neighbour {abs(exact[0.5][4][0, 1]):.5f}")
print(f"oddness violation at fixed absolute energy: {absolute_residue:.3f}")
print("EXAMPLE, rough GaN-based alloy values")
print(f"delta = {delta} eV, mass = {mass} m_e, volume = {volume} nm^3")
print(f"T = {temperature:.0f} K, kT = {1e3 * kT:.2f} meV")
print(f"site spacing = {spacing:.4f} nm, hopping = {hop:.4f} eV")
print(f"F at band edge = {F_edge:.5f} 1/eV")
print(f"Re F at kT = {F_T.real:.5f} 1/eV, delta*Re F = {delta * F_T.real:.4f}")
print(f"density of states at kT = {rho:.6f} 1/eV per site and spin")
for sign, name in ((1, "repulsive"), (-1, "attractive")):
    factor = 1 / abs(1 - sign * delta * F_T)**2
    print(f"single {name} impurity: rate / Born rate = {factor:.3f}")
    assert (factor < 1) == (sign == 1)

widths3, widths_cpa = {}, {}
for x in (0.2, 0.5, 0.8):
    c2, c3, _ = cumulants(x, delta)
    width2 = 2 * math.pi * c2 * rho
    widths3[x] = width2 * (1 + skew(x))
    widths_cpa[x] = cpa_width(x, delta)
    print(f"x={x}: k2 = {c2:.4f} eV^2, k3 = {c3 + 0.0:+.4f} eV^3")
    print(f"  edge shift: 2nd {1e3 * c2 * F_edge:.2f}, "
          f"3rd {1e3 * c3 * F_edge**2 + 0.0:+.2f} meV")
    print(f"  relative skewness correction to width = {skew(x) + 0.0:+.4f}")
    print(f"  width at kT: 2nd {1e3 * width2:.3f}, to 3rd {1e3 * widths3[x]:.3f}, "
          f"CPA {1e3 * widths_cpa[x]:.3f} meV")
    print(f"  rate to 3rd order = {widths3[x] / hbar_eVs:.3e} 1/s")
    print(f"  alloy mobility: 2nd {mobility(width2):.0f}, "
          f"to 3rd {mobility(widths3[x]):.0f} cm2/Vs")
asymmetry3 = (widths3[0.8] - widths3[0.2]) / (widths3[0.8] + widths3[0.2])
asymmetry_cpa = (widths_cpa[0.8] - widths_cpa[0.2]) / (widths_cpa[0.8] + widths_cpa[0.2])
assert abs(asymmetry3 - asymmetry_cpa) < 0.03
print(f"width asymmetry (0.8 vs 0.2): 3rd {asymmetry3:.4f}, CPA {asymmetry_cpa:.4f}")

# ---------- size of neglected effects ---------------------------------------
print("NEGLECTED EFFECTS, estimates")
wave_number = math.sqrt(kT / hop)       # in units of 1/spacing
step = 5e-4
u = (np.arange(400000) + 0.5) * step
crossed_integral = np.sum(np.sin(3 * u) * np.sin(u) / u**2) * step
assert abs(crossed_integral - math.pi / 2) < 1e-4
for x in (0.2, 0.5):
    c2 = cumulants(x, delta)[0]
    crossed = c2 * 4 * math.pi * crossed_integral / (4 * math.pi * hop)**3
    crossed /= math.pi * rho
    free_path = 2 * hop * wave_number / (2 * math.pi * c2 * rho)
    assert abs(crossed / (math.pi / (2 * wave_number * free_path)) - 1) < 1e-3
    print(f"x={x}: crossed 4th-order / 2nd-order width = {crossed:+.3f}, "
          f"free path = {free_path * spacing:.1f} nm")
slope = (cubic_green(1.1 * kT).real - cubic_green(0.9 * kT).real) / (0.2 * kT)
print(f"k2*d(Re F)/dE at x=0.5 = {cumulants(0.5, delta)[0] * slope:+.4f}")
zone_radius = (6 * math.pi**2 / volume)**(1 / 3)
F_sphere = -3 / (h2_2m * zone_radius**2)
print(f"spherical zone: F = {F_sphere:.5f} 1/eV, "
      f"skewness at x=0.2 = {2 * 0.6 * delta * F_sphere:+.4f}")
mass_low, mass_high = 0.20 + 0.10 * 0.2, 0.20 + 0.10 * 0.8
print(f"mass drift {mass_low:.2f} to {mass_high:.2f} m_e: width ratio "
      f"{(mass_high / mass_low)**1.5:.3f}")
print(f"skewness alone: width ratio (0.8 / 0.2) {widths3[0.8] / widths3[0.2]:.3f}")

phonon, eps_inf, eps_static = 0.092, 5.3, 9.0       # eV, rough dielectric values
m_SI, E_SI, phonon_SI = mass * const.m_e, kT * const.e, phonon * const.e
occupation = 1 / math.expm1(phonon / kT)
polar = 1 / eps_inf - 1 / eps_static
speed = math.sqrt(2 * E_SI / m_SI)
k_in = m_SI * speed / const.hbar
k_out = math.sqrt(2 * m_SI * (E_SI + phonon_SI)) / const.hbar
log_rate = (const.e**2 * phonon_SI * polar * occupation
            / (4 * math.pi * const.epsilon_0 * const.hbar**2 * speed)
            * math.log((k_out + k_in) / (k_out - k_in)))
final_density = m_SI * k_out / (2 * math.pi**2 * const.hbar**2)
inverse_q2 = quad(lambda c: 0.5 / (1 + (k_in / k_out)**2 - 2 * c * k_in / k_out),
                  -1, 1)[0] / k_out**2
golden_rate = (2 * math.pi / const.hbar * final_density * occupation * polar
               * const.e**2 * phonon_SI / (2 * const.epsilon_0) * inverse_q2)
assert abs(golden_rate / log_rate - 1) < 1e-8
print(f"phonon {1e3 * phonon:.0f} meV, dielectric constants {eps_inf}, {eps_static}")
print(f"phonon absorption rate at kT = {log_rate:.3e} 1/s")

Nc = 2 * (m_SI * const.k * temperature / (2 * math.pi * const.hbar**2))**1.5 * 1e-6
density = 1e18
fermi = brentq(lambda y: occupancy_integrals(y)[1] - density / Nc, -10, 10)
degenerate = occupancy_integrals(fermi)[0] / time_factor
print(f"Nc = {Nc:.3e} 1/cm3; mobility factor at {density:.0e} 1/cm3 = {degenerate:.3f}")
gap = 4.0
print(f"nonparabolicity kT/gap = {kT / gap:.4f} for gap {gap} eV")
heating = speed * 100 / mobility(widths3[0.2]) / 1000
print(f"field for drift speed = thermal speed, x=0.2: {heating:.1f} kV/cm")
print(f"electron wavelength at kT = {2 * math.pi * spacing / wave_number:.1f} nm")
print("done: every assertion held")
```

Printed output:

```
RING, exact average (energies in hoppings)
energy z = 0.4+0.9j, F = -0.11931-0.45684j
x=0.2: 3rd-order coefficient -0.018669 +0.010465i
x=0.5: 3rd-order coefficient +0.000000 +0.000000i
x=0.8: 3rd-order coefficient +0.018669 -0.010465i
x=0.5: |4th-order| same site 0.00732, neighbour 0.00212
oddness violation at fixed absolute energy: 0.283
EXAMPLE, rough GaN-based alloy values
delta = 1.5 eV, mass = 0.25 m_e, volume = 0.022 nm^3
T = 300 K, kT = 25.85 meV
site spacing = 0.2802 nm, hopping = 1.9410 eV
F at band edge = -0.13020 1/eV
Re F at kT = -0.13029 1/eV, delta*Re F = -0.1954
density of states at kT = 0.001506 1/eV per site and spin
single repulsive impurity: rate / Born rate = 0.700
single attractive impurity: rate / Born rate = 1.545
x=0.2: k2 = 0.3600 eV^2, k3 = +0.3240 eV^3
  edge shift: 2nd -46.87, 3rd +5.49 meV
  relative skewness correction to width = -0.2345
  width at kT: 2nd 3.407, to 3rd 2.608, CPA 2.698 meV
  rate to 3rd order = 3.962e+12 1/s
  alloy mobility: 2nd 1023, to 3rd 1336 cm2/Vs
x=0.5: k2 = 0.5625 eV^2, k3 = +0.0000 eV^3
  edge shift: 2nd -73.24, 3rd +0.00 meV
  relative skewness correction to width = +0.0000
  width at kT: 2nd 5.323, to 3rd 5.323, CPA 5.200 meV
  rate to 3rd order = 8.087e+12 1/s
  alloy mobility: 2nd 654, to 3rd 654 cm2/Vs
x=0.8: k2 = 0.3600 eV^2, k3 = -0.3240 eV^3
  edge shift: 2nd -46.87, 3rd -5.49 meV
  relative skewness correction to width = +0.2345
  width at kT: 2nd 3.407, to 3rd 4.205, CPA 4.287 meV
  rate to 3rd order = 6.389e+12 1/s
  alloy mobility: 2nd 1023, to 3rd 828 cm2/Vs
width asymmetry (0.8 vs 0.2): 3rd 0.2345, CPA 0.2275
NEGLECTED EFFECTS, estimates
x=0.2: crossed 4th-order / 2nd-order width = +0.103, free path = 36.9 nm
x=0.5: crossed 4th-order / 2nd-order width = +0.162, free path = 23.6 nm
k2*d(Re F)/dE at x=0.5 = -0.0018
spherical zone: F = -0.10173 1/eV, skewness at x=0.2 = -0.1831
mass drift 0.22 to 0.28 m_e: width ratio 1.436
skewness alone: width ratio (0.8 / 0.2) 1.613
phonon 92 meV, dielectric constants 5.3, 9.0
phonon absorption rate at kT = 3.703e+12 1/s
Nc = 3.137e+18 1/cm3; mobility factor at 1e+18 1/cm3 = 0.957
nonparabolicity kT/gap = 0.0065 for gap 4.0 eV
field for drift speed = thermal speed, x=0.2: 14.3 kV/cm
electron wavelength at kT = 15.3 nm
done: every assertion held
```
